# Kato's unitary map between free and Coulomb positive-energy subspaces

## 1. Definitions and conventions

All operators act on a finite-dimensional complex space with an orthonormal basis. A dagger is the adjoint, $\|A\|$ the largest singular value, and $\|A\|_F^2=\mathrm{Tr}\,A^\dagger A$. An inequality $A\le B$ between Hermitian matrices means $\langle v,Av\rangle\le\langle v,Bv\rangle$ for every $v$.

Let $P$ and $Q$ be orthogonal projectors, with complements $P_\perp=1-P$ and $Q_\perp=1-Q$. Define

$$D=P-Q,\qquad W=QP+Q_\perp P_\perp,\qquad C=(1-D^2)^{1/2}.$$

The result to be derived is that, if $\|D\|<1$,

$$U=WC^{-1}$$

is unitary and satisfies $UPU^\dagger=Q$. Among all unitaries with that property it is the closest to the identity in Frobenius norm.

In the application $P$ projects on the positive eigenvalues of a free Dirac matrix $h_0$, and $Q$ on those of $h=h_0+V$, where $V$ represents $-Z/r$ in the same basis. Atomic units are used in the algebra, $c$ is the speed of light, and energies include the rest energy $c^2$ unless it is explicitly subtracted.

## 2. Construction of the map

Since $P^2=P$ and $Q^2=Q$,

$$D^2=P+Q-PQ-QP.$$

Multiplication by $P$ from either side gives

$$PD^2=P+PQ-PQ-PQP=P-PQP,$$
$$D^2P=P+QP-PQP-QP=P-PQP.$$

Thus $D^2$ commutes with $P$; exchanging the projectors shows that it commutes with $Q$. Also $C^2P=PQP$ and $C^2Q=QPQ$. Replacing both projectors by their complements only reverses the sign of $D$, so $C^2P_\perp=P_\perp Q_\perp P_\perp$ and $C^2Q_\perp=Q_\perp P_\perp Q_\perp$.

The cross terms in $W^\dagger W$ contain $QQ_\perp=0$, and those in $WW^\dagger$ contain $PP_\perp=0$. Therefore

$$W^\dagger W=PQP+P_\perp Q_\perp P_\perp=C^2(P+P_\perp)=C^2,$$
$$WW^\dagger=QPQ+Q_\perp P_\perp Q_\perp=C^2(Q+Q_\perp)=C^2.$$

The first line shows that $1-D^2\ge0$, hence $\|D\|\le1$ for any two projectors. If $\|D\|<1$, $C$ is positive and invertible, and

$$U^\dagger U=C^{-1}W^\dagger WC^{-1}=1.$$

A square matrix with this property is unitary. Finally, $WP=QP=QW$. Since $C^{-1}$ is a function of $C^2$, it commutes with $P$, and

$$UP=WPC^{-1}=QWC^{-1}=QU.$$

Multiplication by $U^\dagger$ on the right gives $UPU^\dagger=Q$.

If $\|D\|=1$, some unit vector has $D^2v=v$, so $\|Wv\|^2=\langle v,C^2v\rangle=0$ and $C^{-1}$ does not exist. With unequal ranks no unitary can carry $P$ to $Q$. With equal ranks such unitaries exist, but this formula does not select one.

## 3. Angles and the shortest rotation

The reflections $2P-1$ and $2Q-1$ are Hermitian and square to one. Their product $M=(2Q-1)(2P-1)$ is unitary, and

$$\frac{1+M}{2}=\frac{1+4QP-2Q-2P+1}{2}=1-P-Q+2QP=W.$$

Hence $C^2=W^\dagger W=(2+M+M^\dagger)/4$. On an eigenvector of $M$ with eigenvalue $e^{i\varphi}$, $-\pi<\varphi\le\pi$, this is $\cos^2(\varphi/2)$. The norm condition excludes $\varphi=\pi$, and the eigenvalue of $U$ is

$$\frac{1+e^{i\varphi}}{2\cos(\varphi/2)}=e^{i\varphi/2}.$$

So $U$ is the principal square root of $M$. With $\theta=|\varphi|/2$, $D^2$ has eigenvalues $\sin^2\theta$, and $\|P-Q\|=\sin\theta_{\max}$. The nonzero values of $\theta$ are the nonzero principal angles between the two subspaces, each occurring twice.

In a plane, let $P$ project on the first axis and $Q$ on the line at angle $\theta$, $0<\theta<\pi/2$. Then

$$W=\cos\theta\begin{pmatrix}\cos\theta&-\sin\theta\\ \sin\theta&\cos\theta\end{pmatrix},\qquad C=\cos\theta\;1,$$

so $U$ is the rotation by $\theta$. At a right angle $W$ vanishes: rotations by $+90$ and $-90$ degrees serve equally well.

For the minimum property, let $T$ be any unitary with $TPT^\dagger=Q$ and write $T=UR$. Then $RPR^\dagger=U^\dagger QU=P$, so $R$ commutes with $P$. In dimension $n$,

$$\|T-1\|_F^2=\mathrm{Tr}(2-T-T^\dagger)=2n-2\,\mathrm{Re}\,\mathrm{Tr}\,T.$$

The diagonal blocks of $U$ are

$$PUP=PWP\,C^{-1}=PQP\,C^{-1}=CP,$$

and likewise $P_\perp UP_\perp=CP_\perp$. Since $R$ has no off-diagonal block, $\mathrm{Tr}\,T=\mathrm{Tr}(CR)=\sum_jC_jR_{jj}$ in an eigenbasis of $C$. Because $|R_{jj}|\le1$, the real part is at most $\sum_jC_j$. Equality requires every $R_{jj}=1$, because every $C_j>0$; unitarity then leaves no off-diagonal elements, so $R=1$.

## 4. The Dirac matrices

For $s_{1/2}$ states, with radial functions $G$ (large) and $F$ (small), the Dirac equations are

$$(c^2-Z/r)G+c(-F'-F/r)=EG,$$
$$c(G'-G/r)+(-c^2-Z/r)F=EF.$$

The large basis functions are $g_i=re^{-\zeta_ir^2}$. Kinetic balance assigns to each the small function $f_i=g_i'-g_i/r=-2\zeta_ir^2e^{-\zeta_ir^2}$. After separate orthonormalization of the $N$ large and $N$ small functions,

$$h_0=\begin{pmatrix}c^2&cB^\dagger\\ cB&-c^2\end{pmatrix},$$

where $B$ is square and invertible. For singular vectors with $Bu=kv$ and $B^\dagger v=ku$, $k>0$, $h_0$ reduces to a two-by-two block with diagonal $\pm c^2$ and off-diagonal $ck$. Its eigenvalues are $\pm\sqrt{c^4+c^2k^2}$. There are therefore $N$ free levels above $c^2$ and $N$ below $-c^2$.

The potential satisfies $V<0$, since its mean value is $-Z\int(G^2+F^2)r^{-1}dr$. By the min-max principle $h$ has at least $N$ eigenvalues below $-c^2$. Assume that the other $N$ are positive, as is tested in the example. Then $P$ and $Q$ have equal rank.

Suppose a nonzero $v$ lies in both $\mathrm{Ran}\,Q$ and $\mathrm{Ker}\,P$. The first property gives $\langle v,hv\rangle>0$. The second gives $\langle v,hv\rangle=\langle v,h_0v\rangle+\langle v,Vv\rangle<0$, a contradiction. So $P$ maps $\mathrm{Ran}\,Q$ injectively, and by equal rank onto, $\mathrm{Ran}\,P$. A vector $u$ in $\mathrm{Ran}\,P\cap\mathrm{Ker}\,Q$ obeys $\langle u,Pq\rangle=\langle u,q\rangle=0$ for all $q\in\mathrm{Ran}\,Q$; it is orthogonal to $\mathrm{Ran}\,P$ and must vanish.

If now $C^2v=0$, the blocks of $C^2$ give $PQPv=0$ and $P_\perp Q_\perp P_\perp v=0$, hence $QPv=0$ and $Q_\perp P_\perp v=0$. Thus $Pv$ lies in $\mathrm{Ran}\,P\cap\mathrm{Ker}\,Q$ and $P_\perp v$ in $\mathrm{Ran}\,Q\cap\mathrm{Ker}\,P$. Both intersections contain only the zero vector, so $v=0$. This proves $\|P-Q\|<1$ for the attractive potential under the stated rank condition. If a bound level crosses the cut at zero, the ranks differ and the map is lost.

## 5. A bound that tolerates a large potential matrix

The norm of $V$ grows as narrower functions enter, so $\|V\|/c^2$ is a poor measure of the subspace rotation. A relative bound is better. For real $\lambda\ne0$, with symmetric integration limits,

$$\int_{-\infty}^{\infty}\frac{d\eta}{\lambda+i\eta}=\int_{-\infty}^{\infty}\frac{\lambda\,d\eta}{\lambda^2+\eta^2}=\pi\,\mathrm{sgn}\,\lambda.$$

Since $Q=(1+\mathrm{sgn}\,h)/2$ and $P=(1+\mathrm{sgn}\,h_0)/2$, the identity $A^{-1}-B^{-1}=A^{-1}(B-A)B^{-1}$ yields

$$Q-P=-\frac1{2\pi}\int_{-\infty}^{\infty}(h+i\eta)^{-1}V(h_0+i\eta)^{-1}d\eta.$$

Let $|V|=-V\le a|h_0|$ and $|V|\le b|h|$. Then

$$\int\big\||V|^{1/2}(h_0+i\eta)^{-1}g\big\|^2d\eta\le a\Big\langle g,\int\frac{|h_0|\,d\eta}{h_0^2+\eta^2}\,g\Big\rangle=\pi a\|g\|^2.$$

The corresponding integral with $h$ and a vector $f$ is at most $\pi b\|f\|^2$. Splitting $|V|$ into two square roots and applying the Cauchy–Schwarz inequality to the integral gives

$$|\langle f,(Q-P)g\rangle|\le\frac1{2\pi}\,\pi\sqrt{ab}\,\|f\|\|g\|,\qquad\|Q-P\|\le\tfrac12\sqrt{ab}.$$

The best $a$ and $b$ are the largest generalized eigenvalues of $|V|$ relative to $|h_0|$ and $|h|$.

## 6. Weak-coupling limit

Let $k$ label free states with $E_k>0$ and $m$ those with $E_m<0$. To first order both resolvents in the integral are free. Partial fractions give

$$\int\frac{d\eta}{(E_m+i\eta)(E_k+i\eta)}=\frac{\pi(\mathrm{sgn}E_m-\mathrm{sgn}E_k)}{E_k-E_m}=-\frac{2\pi}{E_k-E_m}.$$

The first-order change $Q_1$ thus has $(Q_1)_{mk}=V_{mk}/(E_k-E_m)$, and its elements between states of equal sign vanish. Since $C=1+O(V^2)$,

$$U=1+Q_1P-Q_1P_\perp+O(V^2)=1+K+O(V^2),$$
$$K_{mk}=\frac{V_{mk}}{E_k-E_m},\qquad K_{km}=-K_{mk}^*.$$

The generator $K$ mixes the two signs of energy. It turns the positive-energy subspace as a whole, but at this order there is no rotation within either subspace.

## 7. Operators in the free subspace

Because $h$ commutes with $Q$ and $UP=QU$,

$$U^\dagger hUP=U^\dagger hQU=U^\dagger QhU=PU^\dagger hU.$$

The transformed matrix has no coupling between $P$ and $P_\perp$. Its block on $\mathrm{Ran}\,P$ has the positive eigenvalues of $h$, with eigenvectors $U^\dagger\psi_j$.

For implementation, let the columns of $F_+$ and $A_+$ be the positive-energy eigenvectors of $h_0$ and $h$, and let $S=F_+^\dagger A_+$. On $\mathrm{Ran}\,P$ the matrix of $C^2$ is $F_+^\dagger QF_+=SS^\dagger$. From $UP=QPC^{-1}$ follow

$$UF_+=A_+S^\dagger(SS^\dagger)^{-1/2},$$
$$h_{\rm eff}=(SS^\dagger)^{-1/2}S\,E_+S^\dagger(SS^\dagger)^{-1/2},$$

with $E_+$ the diagonal matrix of positive eigenvalues of $h$. The smallest singular value of $S$ is $\cos\theta_{\max}$, which controls the inverse root. The formulas require orthonormal coordinates; a nonorthogonal Gaussian basis must be orthonormalized first.

Plain truncation, $PhP$, is a different operator. The $j$-th largest eigenvalue is the maximum, over $j$-dimensional subspaces, of the smallest mean value in the subspace. For $PhP$ the subspaces are restricted to $\mathrm{Ran}\,P$, so its $N$ ordered levels cannot lie above the matching positive levels of $h$.

For the lowest level the error can be bounded. Write $\psi=(x,y)$ in the free positive and negative subspaces. The lower block equation gives $y=(E-h_{--})^{-1}h_{-+}x$, and the upper one becomes $L(E)x=Ex$ with

$$L(E)=h_{++}+h_{+-}(E-h_{--})^{-1}h_{-+}.$$

Here $h_{--}\le-c^2$, so the inverse is positive. Block elimination preserves the number of negative eigenvalues: $h-E$ has as many as $h_{--}-E$ and $L(E)-E$ together. For the lowest positive $E$, both $h-E$ and $h_{--}-E$ have $N$. So $L(E)-E$ has none, and $E$ is the lowest eigenvalue of $L(E)$. Let $e_0,\chi$ be the lowest eigenpair of $h_{++}$, with $\chi$ normalized. Assume $e_0>-c^2$, as holds in the example, so that $e_0-h_{--}$ is positive. The variational principle gives $E\le\langle\chi|L(E)|\chi\rangle$, and $E\ge e_0$ gives $(E-h_{--})^{-1}\le(e_0-h_{--})^{-1}$. Together these yield

$$0\le E-e_0\le\langle\chi|h_{+-}(e_0-h_{--})^{-1}h_{-+}|\chi\rangle.$$

Negative-energy admixture therefore raises this level relative to the truncated one.

Other observables need the same transformation: with $\phi=U^\dagger\psi$, $\langle\psi|r|\psi\rangle=\langle\phi|U^\dagger rU|\phi\rangle$. Using $\langle\phi|r|\phi\rangle$ instead makes a picture-change error.

For two electrons, $U\otimes U$ carries $P\otimes P$ to $Q\otimes Q$. If $g_{12}$ is the Coulomb plus Breit interaction, the Coulomb-projected no-pair problem becomes a free-projected one with the one-electron operator $U^\dagger hU$ for each electron and the interaction $(U\otimes U)^\dagger g_{12}(U\otimes U)$. Keeping $g_{12}$ unchanged defines another model.

## 8. Hydrogen-like cadmium

The example is one electron bound to a fixed point nucleus with $Z=48$. Nuclear size, recoil and radiative corrections are left out. The coupling $Z/c=0.35027$ is large enough for the choice of projector to matter.

The 1s state provides a closed-form check. Insert $G=r^\gamma e^{-Zr}$ and $F=\beta G$ into the radial equations. Their $1/r$ terms give $c\beta(\gamma+1)=-Z$ and $c(\gamma-1)=\beta Z$, hence $\gamma^2=1-Z^2/c^2$. The constant term of the second equation, $-cZ=\beta(c^2+E)$, then gives $E=\gamma c^2$; the first gives the same value. The mean radius is

$$\langle r\rangle=\frac{\int r^{2\gamma+1}e^{-2Zr}dr}{\int r^{2\gamma}e^{-2Zr}dr}=\frac{2\gamma+1}{2Z}.$$

The Gaussian exponents form a geometric progression. Five added functions reduce the shortest length $\zeta^{-1/2}$ from $1.720\times10^{-4}$ to $2.396\times10^{-5}$ Å, so the ratio of exponents is $(7.18)^{2/5}=2.20$. The longest length is $1.720\times10^{-4}\times2.20^{7.5}\simeq0.064$ Å.

| $N$ | $\lVert P-Q\rVert$ | $\tfrac12\sqrt{ab}$ | $E-c^2$ (eV) | $e_0-c^2$ (eV) |
|---|---|---|---|---|
| 16 | 0.0554 | 0.255 | −32372.68 | −32749.15 |
| 21 | 0.0609 | 0.273 | −32372.96 | −32750.15 |
| 26 | 0.0636 | 0.283 | −32372.97 | −32750.18 |

From the first basis to the last, $\|V\|$ grows from $7.98\times10^6$ to $4.11\times10^8$ eV, a factor of 51.5, the same factor by which the shortest length falls. The projector distance rises by only 15 percent. It is still increasing, so 0.0636 is a value for this basis, not a converged limit: $N=34$ gives 0.0658, and the slow approach to the complete basis points to about 0.069. The relative bound for $N=26$ is

$$\tfrac12\sqrt{0.51042\times0.62580}=0.2826,$$

about 4.4 times the computed distance, but safely below one. Narrower functions raise $a$ toward $\pi Z/2c=0.550$ and the bound toward about 0.30. The bound is informative only while $ab<4$. For bases with narrow functions it is near 0.9 at $Z=100$ and above one at $Z=118$, where the distance itself is still below 0.2.

The remaining values refer to $N=26$. The largest angle is $3.65^\circ$, whose sine is 0.0636. The first-order generator has norm 0.0627, close to this angle in radians, 0.0637. In a test at reduced coupling, halving $V$ lowered the remainder $\|U-1-K\|$ by a factor of 4.0008, as a second-order remainder requires.

The Frobenius distance of $U$ from the identity is 0.138. A map that matches energy-ordered eigenvectors, with signs chosen to make their overlaps nonnegative, also carries $P$ to $Q$, but its distance is 2.73. It adds rotations within the subspaces that the change of projector does not require. Both distances sum over all basis directions and change with the basis: the first is 0.163 for $N=34$, and the second doubles in a denser basis with diffuse functions. Only their order is general.

The transformed block reproduces the 1s energy of $h$, which lies 0.003 eV above the closed-form value. Truncation gives

$$E-e_0=-32372.965+32750.181=377.216\ \mathrm{eV},$$

or 13.862 hartree. This is 1.17 percent of the binding energy and far above the basis error; a more complete basis raises the shift by only 0.001 eV. The derived upper bound is 385.5 eV, 2.2 percent above the shift.

The free negative-energy weight of the 1s state is $1.95\times10^{-4}$. It cannot exceed $\sin^2\theta_{\max}=4.05\times10^{-3}$, because $QP_\perp Q=D^2Q$. A small weight $w=\|y\|^2$ still forces a visible shift. Taking the mean value of $L(E)x=Ex$ gives $E(1-w)=\langle x,h_{++}x\rangle+\langle y,(E-h_{--})y\rangle\ge e_0(1-w)+(E+c^2)w$, so $E-e_0\ge(E+c^2)\,w/(1-w)$. With $E+c^2=1.94c^2$ this lower bound is about 193 eV, roughly half the computed shift.

The mean radius is 0.0158384 Å, in agreement with the closed form to about one part in $10^6$. Bare $r$ with the transformed state gives 0.0158091 Å. The picture-change error is $-2.93\times10^{-5}$ Å, or $-0.185$ percent of the mean radius. This value belongs to the four-component state $\phi$ in $\mathrm{Ran}\,P$. A further free Foldy–Wouthuysen step to two components, again with bare $r$, makes the error about eleven times larger, near $-3.2\times10^{-4}$ Å or $-2$ percent; its leading term is $-Z/(4c^2)$ bohr. Correct energies from $h_{\rm eff}$ thus do not make an untransformed observable correct. The numerical output lists the values in full.

## Computed results

```
nuclear charge Z = 48
Z/c (dimensionless) = 0.35027
rest energy c^2 = 510998.95 eV
closed-form 1s energy minus c^2 = -32372.968 eV
basis N = 16 per component:
  shortest length 1/sqrt(zeta) = 1.720e-04 angstrom
  norm of V = 7.9839e+06 eV
  ||P-Q|| = 0.055396
  a = 0.45588, b = 0.56986, bound = 0.25485
  1s from h, minus c^2 = -32372.676 eV
  1s from PhP, minus c^2 = -32749.153 eV
basis N = 21 per component:
  shortest length 1/sqrt(zeta) = 2.396e-05 angstrom
  norm of V = 5.7316e+07 eV
  ||P-Q|| = 0.060855
  a = 0.49141, b = 0.60707, bound = 0.27309
  1s from h, minus c^2 = -32372.958 eV
  1s from PhP, minus c^2 = -32750.147 eV
basis N = 26 per component:
  shortest length 1/sqrt(zeta) = 3.338e-06 angstrom
  norm of V = 4.1146e+08 eV
  ||P-Q|| = 0.063618
  a = 0.51042, b = 0.62580, bound = 0.28259
  1s from h, minus c^2 = -32372.965 eV
  1s from PhP, minus c^2 = -32750.181 eV
results for N = 26:
largest principal angle = 3.6475 degree
norm of first-order generator K = 0.062676
remainder ratio on halving V = 4.0008
Frobenius distance of U from 1 = 0.13754
same for level-matching map = 2.73272
+/- coupling norm in h = 8.7366e+07 eV
+/- coupling norm in U^T h U = 2.2e-06 eV
1s from transformed block, minus c^2 = -32372.965 eV
1s basis error = 0.0030 eV
1s truncation shift E - e0 = 377.216 eV
the same shift = 13.86242 hartree
upper bound on the shift = 385.542 eV
free negative-energy weight of 1s = 1.9474e-04
mean radius of 1s = 0.01583838 angstrom
closed-form mean radius = 0.01583836 angstrom
bare r with transformed state = 0.01580908 angstrom
picture-change error = -2.930e-05 angstrom
```
